# How much do metal plates shrink a molecule's addition gap?: verification in Python

```python
"""
Result under test: a point charge Q midway between two wide, perfectly
screening plates a distance d apart has the image energy
    W = -ln(2) Q^2 / (4 pi eps0 d),
so a molecule's addition gap E(N+1) + E(N-1) - 2 E(N) shrinks by
    2 ln(2) e^2 / (4 pi eps0 d), about 2 eV at d = 1 nm.
Tests use reduced units: lengths in d, charge 1, potential 1/(4 pi eps0 d).
x is the distance of the charge from one plate, rho the lateral distance.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import digamma
from scipy.sparse import diags, identity, kron
from scipy.sparse.linalg import spsolve

LN2 = np.log(2.0)


def image_energy(x):
    """Closed form of the image energy at distance x from one plate."""
    return -0.25 * (-2 * np.euler_gamma - digamma(x) - digamma(1 - x))


def lateral_potential(rho, terms=4000):
    """Induced potential in the midplane, from the alternating image sum."""
    n = np.arange(1, terms + 1)
    weight = 2.0 * (-1.0) ** n
    weight[-1] *= 0.5          # averages the last two partial sums
    return np.sum(weight / np.sqrt(n**2 + rho**2))


def laplace_solution(x0, cells, radius=3):
    """Finite-difference induced potential for a charge at height x0."""
    h = 1.0 / cells
    nr, nz = radius * cells, cells - 1
    i = np.arange(nr)
    up = np.ones(nr)
    up[1:] = 1 + 0.5 / i[1:]
    up[0] = 4.0                # Laplacian on the symmetry axis
    down = np.zeros(nr)
    down[1:] = 1 - 0.5 / i[1:]
    main = np.full(nr, -2.0)
    main[0] = -4.0
    radial = diags([down[1:], main, up[:-1]], [-1, 0, 1])
    axial = diags([np.ones(nz - 1), np.full(nz, -2.0), np.ones(nz - 1)],
                  [-1, 0, 1])
    matrix = kron(radial, identity(nz)) + kron(identity(nr), axial)
    rho = i * h
    z = np.arange(1, cells) * h
    rhs = np.zeros((nr, nz))
    # the total potential vanishes on the plates and far to the side
    rhs[:, 0] += 1 / np.sqrt(rho**2 + x0**2)
    rhs[:, -1] += 1 / np.sqrt(rho**2 + (1 - x0)**2)
    rhs[-1, :] += up[-1] / np.sqrt(radius**2 + (z - x0)**2)
    return spsolve(matrix.tocsc(), rhs.ravel()).reshape(nr, nz)


def laplace_value(x0, rho):
    """Value at height x0, lateral distance rho, extrapolated in the mesh."""
    values = []
    for cells in (40, 80):
        u = laplace_solution(x0, cells)
        values.append(u[round(rho * cells), round(x0 * cells) - 1])
    return values[1] + (values[1] - values[0]) / 3


# Induced potential: Laplace equation against closed forms
fd_centre = laplace_value(0.5, 0.0)
fd_side = laplace_value(0.5, 0.25)
fd_off = laplace_value(0.3, 0.0)
assert abs(fd_centre + 2 * LN2) < 1e-3
assert abs(fd_side - lateral_potential(0.25)) < 1e-3
assert abs(fd_off - 2 * image_energy(0.3)) < 3e-3

# Mode integral and image sum
mode_integral = quad(lambda k: 1 - np.tanh(k / 2), 0, 60, limit=200)[0]
assert abs(mode_integral - 2 * LN2) < 1e-7
assert abs(lateral_potential(0.0) + 2 * LN2) < 1e-6


# Factor one half: work done against the explicit force of the images
def image_force(x):
    n = np.arange(-1999, 2001)
    return -np.sum(np.sign(x - n) / (4 * (x - n)**2))


work = -quad(image_force, 0.2, 0.5)[0]
closed_work = image_energy(0.5) - image_energy(0.2)
assert abs(work - closed_work) < 1e-5
assert abs(image_energy(0.001) * 4 * 0.001 + 1) < 1e-3  # single-plate limit

# Spherical shell of charge, radius 0.3 d, centred midway
shell = 0.3
c, wc = np.polynomial.legendre.leggauss(16)
azimuth = 2 * np.pi * np.arange(32) / 32
c1, c2, az = np.meshgrid(c, c, azimuth, indexing="ij")
pair_weight = wc[:, None, None] * wc[None, :, None] / 4 / 32
s1, s2 = np.sqrt(1 - c1**2), np.sqrt(1 - c2**2)
side2 = shell**2 * (s1**2 + s2**2 - 2 * s1 * s2 * np.cos(az))
shell_potential = 0.0
last = 200
for n in range(-last, last + 1):
    if n == 0:
        continue
    sign = -1.0 if n % 2 else 1.0
    end = 0.5 if abs(n) == last else 1.0
    dz = n + sign * shell * c2 - shell * c1
    shell_potential += end * sign * np.sum(
        pair_weight / np.sqrt(side2 + dz**2))
assert abs(shell_potential + 2 * LN2) < 1e-4


# Induced surface charge on one plate (magnitude per unit charge)
def surface_charge(rho):
    m = np.arange(2000) + 0.5
    sign = (-1.0) ** np.arange(2000)
    sign[-1] *= 0.5
    return np.sum(sign * m / (rho**2 + m**2)**1.5) / (2 * np.pi)


def plate_charge(a, b):
    return quad(lambda r: 2 * np.pi * r * surface_charge(r), a, b)[0]


def plates_potential(a, b):
    return 2 * quad(lambda r: 2 * np.pi * r * surface_charge(r)
                    / np.sqrt(r**2 + 0.25), a, b)[0]


charge_total = plate_charge(0, 1) + plate_charge(1, 8)
potential_far = plates_potential(1, 8)
potential_total = plates_potential(0, 1) + potential_far
assert abs(charge_total - 0.5) < 1e-5
assert abs(potential_total - 2 * LN2) < 1e-5

# Worked example: rough round inputs
gap_nm = 1.0
free_gap = 7.0           # eV
temperature = 300.0      # K
bond = 0.14              # nm
plane_shift = 0.1        # nm, image plane in front of outer atomic plane
offset = 0.1             # nm
barrier = 5.0            # eV
vacuum_path = 0.3        # nm, molecule's edge to plate
attempt = 5.0            # eV, attempt frequency times hbar
plasmon = 5.0            # eV, metal's response energy

coulomb = const.e / (4 * np.pi * const.epsilon_0) * 1e9   # eV nm
scale = coulomb / gap_nm
shift = LN2 * scale
reduction = 2 * shift
left = free_gap - reduction
assert 1.9 < reduction < 2.1

# Extra charge spread evenly over anthracene's carbons, parallel to plates
w = np.sqrt(3) * bond
sites = [(k * w / 2, s * bond / 2) for k in (-3, -1, 1, 3) for s in (-1, 1)]
sites += [(k * w, s * bond) for k in (-1, 0, 1) for s in (-1, 1)]
sites = np.array(sites)
distance = np.linalg.norm(sites[:, None] - sites[None, :], axis=2)
neighbours = np.sum(np.abs(distance - bond) < 1e-9) // 2
assert len(sites) == 14 and neighbours == 16
spread = -scale * np.mean([lateral_potential(r / gap_nm)
                           for r in distance.ravel()])
assert 0 < spread < reduction

short_gap = gap_nm - 2 * plane_shift
short_reduction = 2 * LN2 * coulomb / short_gap
off_reduction = -2 * scale * image_energy(0.5 - offset / gap_nm)
thermal = const.k * temperature / const.e
kappa = np.sqrt(2 * const.m_e * barrier * const.e) / const.hbar * 1e-9
width = 2 * attempt * np.exp(-2 * kappa * vacuum_path)
dwell = const.hbar / const.e / width * 1e15
response = const.hbar / const.e / plasmon * 1e15
field = left / gap_nm * 10    # 1 V/nm = 10 MV/cm
assert thermal < 0.05 * left and width < 0.05 * left
assert response < 0.1 * dwell

print("TESTS (reduced units)")
print(f"induced potential, centre, Laplace solver: {fd_centre:.5f}")
print(f"induced potential, centre, -2 ln 2: {-2 * LN2:.5f}")
print(f"induced potential, x=0.3, Laplace solver: {fd_off:.4f}")
print(f"induced potential, x=0.3, closed form: {2*image_energy(0.3):.4f}")
print(f"induced potential, rho=0.25, Laplace solver: {fd_side:.4f}")
print(f"induced potential, rho=0.25, images: {lateral_potential(0.25):.4f}")
print(f"mode integral: {mode_integral:.6f}")
print(f"work from x=0.2 to 0.5, image force: {work:.5f}")
print(f"work from x=0.2 to 0.5, closed form: {closed_work:.5f}")
print(f"induced potential, spherical shell: {shell_potential:.5f}")
print(f"induced charge on one plate, magnitude: {charge_total:.5f}")
print("INPUTS (rough round values)")
print(f"plate distance: {gap_nm:.1f} nm")
print(f"free addition gap: {free_gap:.1f} eV")
print(f"temperature: {temperature:.0f} K")
print(f"carbon bond length: {bond:.2f} nm")
print(f"image-plane shift per plate: {plane_shift:.1f} nm")
print(f"displacement from the middle: {offset:.1f} nm")
print(f"tunnel barrier: {barrier:.1f} eV")
print(f"vacuum path to each plate: {vacuum_path:.1f} nm")
print(f"attempt energy: {attempt:.1f} eV")
print(f"metal response energy: {plasmon:.1f} eV")
print("MAIN RESULT")
print(f"e^2/(4 pi eps0): {coulomb:.4f} eV nm")
print(f"e^2/(4 pi eps0 d): {scale:.3f} eV")
for pairs in (1, 2, 3, 4):
    partial = 2 * scale * sum((-1)**(n + 1) / n for n in range(1, pairs + 1))
    print(f"reduction from {pairs} image pair(s): {partial:.2f} eV")
print(f"lowering of each charged state: {shift:.3f} eV")
print(f"reduction of addition gap: {reduction:.3f} eV")
print(f"remaining addition gap: {left:.2f} eV")
print("NEGLECTED EFFECTS")
print(f"reduction, carbon sites parallel to plates: {spread:.2f} eV")
print(f"image-plane distance if 1 nm is atomic: {short_gap:.1f} nm")
print(f"reduction at that distance: {short_reduction:.2f} eV")
print(f"reduction when displaced: {off_reduction:.2f} eV")
print(f"potential share from charge beyond 1 nm sideways: "
      f"{100 * potential_far / potential_total:.1f} %")
print(f"thermal energy: {1000 * thermal:.1f} meV")
print(f"tunnel decay constant: {kappa:.1f} 1/nm")
print(f"tunnelling width, no image lowering: {1000 * width:.0f} meV")
print(f"dwell time, no image lowering: {dwell:.0f} fs")
print(f"metal response time: {response:.2f} fs")
print(f"bias spanning the remaining gap: {left:.1f} V")
print(f"field at that bias: {field:.0f} MV/cm")
print("all good")
```

Running it gives:

```
TESTS (reduced units)
induced potential, centre, Laplace solver: -1.38629
induced potential, centre, -2 ln 2: -1.38629
induced potential, x=0.3, Laplace solver: -1.7841
induced potential, x=0.3, closed form: -1.7841
induced potential, rho=0.25, Laplace solver: -1.3327
induced potential, rho=0.25, images: -1.3327
mode integral: 1.386294
work from x=0.2 to 0.5, image force: 0.58176
work from x=0.2 to 0.5, closed form: 0.58176
induced potential, spherical shell: -1.38631
induced charge on one plate, magnitude: 0.50000
INPUTS (rough round values)
plate distance: 1.0 nm
free addition gap: 7.0 eV
temperature: 300 K
carbon bond length: 0.14 nm
image-plane shift per plate: 0.1 nm
displacement from the middle: 0.1 nm
tunnel barrier: 5.0 eV
vacuum path to each plate: 0.3 nm
attempt energy: 5.0 eV
metal response energy: 5.0 eV
MAIN RESULT
e^2/(4 pi eps0): 1.4400 eV nm
e^2/(4 pi eps0 d): 1.440 eV
reduction from 1 image pair(s): 2.88 eV
reduction from 2 image pair(s): 1.44 eV
reduction from 3 image pair(s): 2.40 eV
reduction from 4 image pair(s): 1.68 eV
lowering of each charged state: 0.998 eV
reduction of addition gap: 1.996 eV
remaining addition gap: 5.00 eV
NEGLECTED EFFECTS
reduction, carbon sites parallel to plates: 1.85 eV
image-plane distance if 1 nm is atomic: 0.8 nm
reduction at that distance: 2.50 eV
reduction when displaced: 2.12 eV
potential share from charge beyond 1 nm sideways: 7.0 %
thermal energy: 25.9 meV
tunnel decay constant: 11.5 1/nm
tunnelling width, no image lowering: 10 meV
dwell time, no image lowering: 64 fs
metal response time: 0.13 fs
bias spanning the remaining gap: 5.0 V
field at that bias: 50 MV/cm
all good
```
